# Diffusion-Controlled Growth of a Sphere from Zero Radius: verification in Python

```python
"""
Growth of a sphere from zero radius in a supersaturated matrix.
Result under test: R = lam*sqrt(D*t), where lam solves
  S = (lam^2/2) * [1 - (sqrt(pi)/2)*lam*exp(lam^2/4)*erfc(lam/2)],
and R^2 = 2*D*S*t in the limit of small S.
  R   radius of the sphere          D   diffusivity in the matrix
  t   time                          lam growth constant
  S   (c_inf - c_i)/(c_p - c_i), with c_inf the far matrix, c_i the matrix
      at the interface and c_p the precipitate concentration
  eta r/sqrt(D*t), similarity variable
  F   integral from eta to infinity of exp(-s^2/4)/s^2
Example units: nm, s, K, J/mol.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy.constants import R as GAS
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import erfc, erfcx

ROOT_PI = np.sqrt(np.pi)


def field_function(eta):
    return np.exp(-eta**2 / 4) / eta - ROOT_PI / 2 * erfc(eta / 2)


def supersaturation(lam):
    return lam**2 / 2 * (1 - ROOT_PI / 2 * lam * erfcx(lam / 2))


def growth_constant(S):
    return brentq(lambda lam: supersaturation(lam) - S,
                  np.sqrt(2 * S), 100.0, xtol=1e-14, rtol=1e-13)


# The field satisfies the spherical diffusion equation (symbolic).
r, t, D = sp.symbols("r t D", positive=True)
eta_sym = r / sp.sqrt(D * t)
F_sym = (sp.exp(-eta_sym**2 / 4) / eta_sym
         - sp.sqrt(sp.pi) / 2 * sp.erfc(eta_sym / 2))
residual = (sp.diff(F_sym, t)
            - D * (sp.diff(F_sym, r, 2) + 2 / r * sp.diff(F_sym, r)))
assert sp.simplify(residual) == 0

# Closed forms against quadrature, and global solute conservation.
for lam in (0.1, 0.5, 1.5, 3.0):
    F_quad = quad(lambda s: np.exp(-s**2 / 4) / s**2, lam, np.inf,
                  epsabs=1e-13, epsrel=1e-10)[0]
    assert abs(F_quad / field_function(lam) - 1) < 1e-7
    S_int = quad(lambda w: np.exp(-w) * (1 + 4 * w / lam**2)**-1.5,
                 0, np.inf, epsabs=1e-12, epsrel=1e-10)[0]
    assert abs(S_int / supersaturation(lam) - 1) < 1e-7
    # beyond eta = lam + 14 the integrand is negligible
    missing = quad(lambda e: field_function(e) * e**2, lam, lam + 14,
                   epsabs=1e-13, epsrel=1e-10)[0] / field_function(lam)
    S_here = supersaturation(lam)
    assert abs(S_here * missing / ((1 - S_here) * lam**3 / 3) - 1) < 1e-6

# Limit S -> 1: (1 - S)*lam^2 -> 6, with a relative remainder 10/lam^2.
lam_big = 100.0
gap = quad(lambda w: np.exp(-w) * (1 - (1 + 4 * w / lam_big**2)**-1.5),
           0, 60, epsabs=1e-14, epsrel=1e-10)[0]
assert abs(gap * lam_big**2 / 6 - 1) < 2e-3

# Small-S expansion, checked at high precision.
mp.mp.dps = 50
for lam_mp in (mp.mpf("1e-3"), mp.mpf("1e-5")):
    S_mp = lam_mp**2 / 2 * (1 - mp.sqrt(mp.pi) / 2 * lam_mp
                            * mp.exp(lam_mp**2 / 4) * mp.erfc(lam_mp / 2))
    ratio = lam_mp**2 / (2 * S_mp)
    assert abs(ratio - 1) < 2 * lam_mp
    first = (ratio - 1) / mp.sqrt(mp.pi * S_mp / 2)
    assert abs(first - 1) < 3 * lam_mp
    second = (ratio - 1 - mp.sqrt(mp.pi * S_mp / 2)) / S_mp
    assert abs(second - (3 * mp.pi / 4 - 1)) < 5 * lam_mp


def simulate_seed(S, cells=300):
    """Moving-boundary problem from a finite seed, without similarity.

    z = ln(r/R), tau = integral of D dt/R^2, u = (c-c_i)/(c_inf-c_i).
    The state also carries ln(R/R0) and theta = D*t/R^2.
    """
    z = np.linspace(0, np.log(1 + 10 / np.sqrt(S)), cells + 1)
    h = z[1] - z[0]
    shrink = np.exp(-2 * z[1:-1])

    def rates(tau, state):
        u = np.concatenate(([0.0], state[:-2], [1.0]))
        speed = S * (4 * u[1] - u[2]) / (2 * h)
        slope = (u[2:] - u[:-2]) / (2 * h)
        curve = (u[2:] - 2 * u[1:-1] + u[:-2]) / h**2
        du = shrink * (curve + slope) + speed * slope
        return np.concatenate((du, [speed, 1 - 2 * speed * state[-1]]))

    start = 1 - np.exp(-3 * (np.exp(z[1:-1]) - 1))
    end = 8 / S
    run = solve_ivp(rates, (0, end), np.concatenate((start, [0.0, 0.0])),
                    method="BDF", rtol=1e-7, atol=1e-9,
                    t_eval=np.linspace(0, end, 2001))
    assert run.success
    theta_ten = np.interp(np.log(10.0), run.y[-2], run.y[-1])
    return (np.exp(z[1:-1]), run.y[:-2, -1],
            1 / run.y[-1, -1], 1 / theta_ten)


# Example inputs: rough values for precipitates in an fcc-Ni matrix.
temperature = 1000.0        # K
diffusivity = 2.0           # nm^2/s
x_interface, x_far, x_precip = 0.12, 0.13, 0.23
time = 3600.0               # s
S_ex = (x_far - x_interface) / (x_precip - x_interface)
lam_ex = growth_constant(S_ex)

simulated = {}
for S_test in (S_ex, 0.5):
    y, u_end, lam2_end, lam2_ten = simulate_seed(S_test)
    lam_t = growth_constant(S_test)
    u_formula = 1 - field_function(lam_t * y) / field_function(lam_t)
    assert abs(lam2_end / lam_t**2 - 1) < 3e-3   # second-order grid error
    assert np.max(np.abs(u_end - u_formula)) < 3e-3
    simulated[S_test] = (lam2_end, lam2_ten)

length = np.sqrt(diffusivity * time)
radius = lam_ex * length
radius_simple = np.sqrt(2 * S_ex) * length
term1 = np.sqrt(np.pi * S_ex / 2)
term2 = (3 * np.pi / 4 - 1) * S_ex
u_two = 1 - field_function(2 * lam_ex) / field_function(lam_ex)

# Neglected effects, all from rough inputs. The ideal-solution driving force
# is several times too small for Ni-Al, so the critical radius and the
# capillary and strain effects come out several times too large.
surface_energy = 0.02       # J/m^2
molar_volume = 7e-6         # m^3/mol
density = 1e19              # particles per m^3
misfit, shear, poisson = 0.001, 60e9, 0.3
activation = 270e3          # J/mol
drive = GAS * temperature * (
    x_precip * np.log(x_far / x_interface)
    + (1 - x_precip) * np.log((1 - x_far) / (1 - x_interface)))
r_crit = 2 * surface_energy * molar_volume / drive * 1e9
K = lam_ex**2 * diffusivity / 2
r_start = 1.1 * r_crit


def capillary_time(R_end):
    def primitive(x):
        return x**2 / 2 + r_crit * x + r_crit**2 * np.log(x - r_crit)
    return (primitive(R_end) - primitive(r_start)) / K


radius_cap = brentq(lambda x: capillary_time(x) - time,
                    r_start, 2 * radius)
time_quad = quad(lambda x: x / (K * (1 - r_crit / x)),
                 r_start, radius_cap)[0]
assert abs(time_quad / time - 1) < 1e-6
r_final = (3 * S_ex / (4 * np.pi * density))**(1 / 3) * 1e9
strain = (2 * shear * (1 + poisson) / (1 - poisson) * misfit**2
          * molar_volume)
D_factor = np.exp(activation / GAS
                  * (1 / temperature - 1 / (temperature + 10)))

print(f"Temperature: {temperature:.0f} K")
print(f"Diffusivity D: {diffusivity:.2f} nm^2/s")
print(f"Al fraction, interface: {x_interface:.3f}")
print(f"Al fraction, far matrix: {x_far:.3f}")
print(f"Al fraction, precipitate: {x_precip:.3f}")
print(f"Time: {time:.0f} s")
print(f"Supersaturation S: {S_ex:.5f}")
print(f"Growth constant lambda: {lam_ex:.5f}")
print(f"lambda^2: {lam_ex**2:.5f};  2S: {2 * S_ex:.5f}")
print(f"Diffusion length sqrt(Dt): {length:.2f} nm")
print(f"Radius, exact: {radius:.2f} nm")
print(f"Radius, R^2=2DSt: {radius_simple:.2f} nm")
print(f"Radius, one correction: "
      f"{radius_simple * np.sqrt(1 + term1):.2f} nm")
print(f"Radius, two corrections: "
      f"{radius_simple * np.sqrt(1 + term1 + term2):.2f} nm")
print(f"Correction terms: {term1:.4f}, {term2:.4f}")
print(f"Exact/simple ratio of R^2: {lam_ex**2 / (2 * S_ex):.4f}")
print(f"Growth rate dR/dt: {radius / (2 * time) * 3600:.2f} nm/h")
print(f"(c-c_i)/(c_inf-c_i) at 2R: {u_two:.4f} (steady field 0.5)")
print(f"Al fraction at 2R: "
      f"{x_interface + u_two * (x_far - x_interface):.5f}")
print("S, lambda, lambda^2/(2S):")
for S_row in (1e-4, 1e-3, 1e-2, 0.1, 0.5, 0.9):
    lam_row = growth_constant(S_row)
    print(f"  {S_row:.4f}  {lam_row:.5f}  {lam_row**2 / (2 * S_row):.4f}")
for short in (0.01, 0.10):
    lam_s = brentq(lambda q: ROOT_PI / 2 * q * erfcx(q / 2) - short,
                   1e-8, 1.0)
    print(f"S where 2DSt is {100 * short:.0f}% below R^2: "
          f"{supersaturation(lam_s):.2e}")
for S_test, (late, ten) in simulated.items():
    exact2 = growth_constant(S_test)**2
    print(f"Seed run S={S_test:.4f}: R^2/(Dt) late {late:.5f}, "
          f"exact {exact2:.5f}")
    print(f"  R^2/(Dt) over exact at R=10 R0: {ten / exact2:.4f}")
print(f"Interface energy: {surface_energy:.3f} J/m^2")
print(f"Molar volume: {molar_volume * 1e6:.1f} cm^3/mol")
print(f"Driving force, ideal solution: {drive:.2f} J/mol")
print(f"Critical radius: {r_crit:.2f} nm")
print(f"Start of capillary estimate: {r_start:.2f} nm")
print(f"Radius with capillarity: {radius_cap:.2f} nm "
      f"({100 * (radius_cap / radius - 1):.1f}%)")
print(f"Particle density: {density:.1e} m^-3")
print(f"Mean particle spacing: {density**(-1 / 3) * 1e9:.0f} nm")
print(f"Final radius when solute is used up: {r_final:.1f} nm")
print(f"Supersaturation used by 1 h: {100 * (radius / r_final)**3:.1f}%")
print(f"Misfit {misfit:.4f}, shear modulus {shear / 1e9:.0f} GPa, "
      f"Poisson ratio {poisson:.2f}")
print(f"Strain energy: {strain:.2f} J/mol "
      f"({100 * strain / drive:.1f}% of driving force)")
print(f"Activation energy of D: {activation / 1e3:.0f} kJ/mol")
print(f"10 K hotter: D {100 * (D_factor - 1):+.1f}%, "
      f"R {100 * (np.sqrt(D_factor) - 1):+.1f}%")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Temperature: 1000 K
Diffusivity D: 2.00 nm^2/s
Al fraction, interface: 0.120
Al fraction, far matrix: 0.130
Al fraction, precipitate: 0.230
Time: 3600 s
Supersaturation S: 0.09091
Growth constant lambda: 0.53204
lambda^2: 0.28306;  2S: 0.18182
Diffusion length sqrt(Dt): 84.85 nm
Radius, exact: 45.14 nm
Radius, R^2=2DSt: 36.18 nm
Radius, one correction: 42.47 nm
Radius, two corrections: 44.33 nm
Correction terms: 0.3779, 0.1233
Exact/simple ratio of R^2: 1.5569
Growth rate dR/dt: 22.57 nm/h
(c-c_i)/(c_inf-c_i) at 2R: 0.7264 (steady field 0.5)
Al fraction at 2R: 0.12726
S, lambda, lambda^2/(2S):
  0.0001  0.01423  1.0127
  0.0010  0.04563  1.0410
  0.0100  0.15103  1.1405
  0.1000  0.56526  1.5976
  0.5000  2.07603  4.3099
  0.9000  7.11311  28.1091
S where 2DSt is 1% below R^2: 6.38e-05
S where 2DSt is 10% below R^2: 6.55e-03
Seed run S=0.0909: R^2/(Dt) late 0.28306, exact 0.28306
  R^2/(Dt) over exact at R=10 R0: 1.0128
Seed run S=0.5000: R^2/(Dt) late 4.30964, exact 4.30992
  R^2/(Dt) over exact at R=10 R0: 1.0032
Interface energy: 0.020 J/m^2
Molar volume: 7.0 cm^3/mol
Driving force, ideal solution: 79.90 J/mol
Critical radius: 3.50 nm
Start of capillary estimate: 3.85 nm
Radius with capillarity: 40.96 nm (-9.3%)
Particle density: 1.0e+19 m^-3
Mean particle spacing: 464 nm
Final radius when solute is used up: 129.5 nm
Supersaturation used by 1 h: 4.2%
Misfit 0.0010, shear modulus 60 GPa, Poisson ratio 0.30
Strain energy: 1.56 J/mol (2.0% of driving force)
Activation energy of D: 270 kJ/mol
10 K hotter: D +37.9%, R +17.4%
ALL CHECKS PASSED
```
